# Reading a ceramic and its contact layer from three landing pads

A thermal via delivers heat to a round metal landing pad on a thick ceramic. Two properties are unknown: the conductivity $k$ of the ceramic and the area-specific resistance $y$ of the contact layer under the pad. Both can be inferred from pads of different size.

## The model and the data

Each test cell is a ceramic cylinder of radius $b$ = 500 µm and thickness $L$ = 1 mm. Its side is insulated, its base is isothermal, and $k$ is uniform and independent of temperature. Heat flow $Q$ enters with uniform flux through a pad of radius $a$ at the centre of the top face. The rest of the top face is insulated.

The measured resistance $R$ is the mean temperature of the pad's lower face minus the base temperature, divided by $Q$. The contact layer lies between that face and the ceramic. All cells share the same $k$, $y$, $b$ and $L$, and the dimensions are taken as exact.

These readings were made for the exercise and rounded as data are. Their errors are independent, with standard uncertainty $u$.

| Pad | $a$ (µm) | $R$ (K/W) | $u$ (K/W) |
|---|---|---|---|
| 1 | 50 | 326 | 2 |
| 2 | 100 | 155 | 1 |
| 3 | 200 | 85.8 | 0.5 |

Pads 1 and 3 will fix the two unknowns. Pad 2 is held back as a check.

**Pause and predict.** Which three resistances in series make up $R$?

They are the contact layer, the constriction of heat flow near the pad, and one-dimensional conduction through the full cylinder:

$$R=\frac{y}{\pi a^2}+R_s+\frac{L}{\pi b^2k}.$$

## Step 1: find the constriction resistance

Let $z$ run downward from the top face, and let $\theta$ be the ceramic temperature above the base. With $s=a/b$ and $d_n$ the positive zeros of $J_1$, write

$$\theta=\frac{Q(L-z)}{\pi b^2k}+\sum_{n=1}^{\infty}A_nJ_0\!\left(\frac{d_nr}{b}\right)\frac{\sinh[d_n(L-z)/b]}{\cosh(d_nL/b)}.$$

Every term satisfies Laplace's equation and vanishes at the base. The side is insulated because $J_0'=-J_1$ and $J_1(d_n)=0$.

**Pause and predict.** Which condition is left to determine $A_n$?

It is the flux on the top face:

$$\frac{Q}{\pi b^2}+\frac{k}{b}\sum_{n=1}^{\infty}A_nd_nJ_0\!\left(\frac{d_nr}{b}\right)=
\begin{cases}Q/(\pi a^2),&r<a\\0,&a<r<b.\end{cases}$$

Multiply by $rJ_0(d_nr/b)$ and integrate from 0 to $b$. The modes are orthogonal with weight $r$, and the constant term drops out. The two integrals needed are

$$\int_0^b rJ_0^2\!\left(\frac{d_nr}{b}\right)dr=\frac{b^2}{2}J_0^2(d_n),\qquad
\int_0^a rJ_0\!\left(\frac{d_nr}{b}\right)dr=\frac{ab}{d_n}J_1(d_ns).$$

Therefore

$$A_n=\frac{2Q\,J_1(d_ns)}{\pi ka\,d_n^2J_0^2(d_n)}.$$

The mean of $J_0(d_nr/b)$ over the pad is $2J_1(d_ns)/(d_ns)$. Averaging the sum at $z=0$ and dividing by $Q$ gives

$$R_s=\frac{4}{\pi kas}\sum_{n=1}^{\infty}\frac{J_1^2(d_ns)}{d_n^3J_0^2(d_n)}\tanh\!\left(\frac{d_nL}{b}\right).$$

For a semi-infinite tube each hyperbolic tangent becomes 1:

$$R_s=\frac{\Phi(s)}{ka},\qquad
\Phi(s)=\frac{4}{\pi s}\sum_{n=1}^{\infty}\frac{J_1^2(d_ns)}{d_n^3J_0^2(d_n)}.$$

Is this ceramic thick enough to use that form? All terms are positive and $d_n\ge d_1$, so the replacement overstates $R_s$ by at most a fraction $1-\tanh(d_1L/b)$ of the semi-infinite value. Here that bound is 4.4 × 10⁻⁷. The semi-infinite form is used below.

## Step 2: make the problem linear

**Pause and predict.** The resistance is not linear in $k$. Which variable would make it so?

Use the thermal resistivity $x=1/k$. For pad $i$,

$$R_i=G_ix+w_iy,\qquad G_i=\frac{L}{\pi b^2}+\frac{\Phi(a_i/b)}{a_i},\qquad w_i=\frac1{\pi a_i^2}.$$

The first 200 terms of each sum give these coefficients:

| Pad | $\Phi$ | $G$ (1/mm) | $w$ (1/mm²) |
|---|---|---|---|
| 1 | 0.2350 | 5.973 | 127.3 |
| 2 | 0.2002 | 3.276 | 31.83 |
| 3 | 0.1334 | 1.940 | 7.958 |

Stopping at 100 terms would lower $\Phi$ for pad 1 by 0.031 %.

## Step 3: infer the two parameters

Eliminating one unknown at a time from the equations for pads 1 and 3 gives

$$x=\frac{w_1R_3-w_3R_1}{D},\qquad y=\frac{G_3R_1-G_1R_3}{D},\qquad D=w_1G_3-w_3G_1.$$

**Pause and predict.** When would two pads fail to separate $k$ from $y$?

They fail when $D=0$, that is, when $w_1/G_1=w_3/G_3$. Both equations then contain the same combination of unknowns. Here the ratios are 21.3 and 4.10 per mm, so the pair has a unique solution:

- $k=1/x$ = 24.0 W/(m K)
- $y$ = 0.602 mm² K/W

The contact layer supplies 23.5 % of the resistance of pad 1 and 5.58 % of that of pad 3.

## Step 4: carry the errors through

Small reading errors $\delta R_1$ and $\delta R_3$ shift the solution by

$$\delta x=\frac{w_1\delta R_3-w_3\delta R_1}{D},\qquad
\delta y=\frac{G_3\delta R_1-G_1\delta R_3}{D}.$$

Square these and average. Independence removes the mean of $\delta R_1\delta R_3$, leaving

$$u_x^2=\frac{w_1^2u_3^2+w_3^2u_1^2}{D^2},\qquad
u_y^2=\frac{G_3^2u_1^2+G_1^2u_3^2}{D^2}.$$

Since $\delta k=-k^2\delta x$ to first order, $u_k=k^2u_x$.

**Pause and predict.** Which reading contributes more to the uncertainty of $k$, and which to that of $y$?

| Contribution from | to $u_k$ (W/(m K)) | to $u_y$ (mm² K/W) |
|---|---|---|
| Pad 1 | 0.046 | 0.019 |
| Pad 3 | 0.18 | 0.015 |

The wide pad contributes more to the uncertainty of $k$; the narrow pad contributes more to that of $y$. Adding each column in quadrature gives

- $u_k$ = 0.19 W/(m K), or 0.79 % of $k$
- $u_y$ = 0.025 mm² K/W, or 4.1 % of $y$

The errors in $x$ and $y$ are linked, because the same two readings enter both:

$$\operatorname{cov}(x,y)=-\frac{w_3G_3u_1^2+w_1G_1u_3^2}{D^2}.$$

The correlation coefficient is −0.78. An overestimate of resistivity thus tends to accompany an underestimate of contact resistance.

## Step 5: test the answer on the pad held back

The inferred parameters predict $R_2^*=G_2x+w_2y$ = 155.9 K/W.

**Pause and predict.** Can the uncertainty of $R_2^*$ be found by combining $G_2u_x$ and $w_2u_y$ in quadrature?

No: that omits the covariance. Insert the solutions for $x$ and $y$ to express the prediction through the independent readings:

$$R_2^*=c_1R_1+c_3R_3,\qquad
c_1=\frac{w_2G_3-w_3G_2}{D},\qquad
c_3=\frac{w_1G_2-w_2G_1}{D}.$$

Then $u_*^2=c_1^2u_1^2+c_3^2u_3^2$, which gives $u_*$ = 0.67 K/W. Omitting the covariance would give 1.3 K/W.

The reading minus the prediction is −0.91 K/W. Its standard uncertainty is $\sqrt{u_2^2+u_*^2}$ = 1.2 K/W, since the reading of pad 2 is independent of the other two. The discrepancy is smaller than this uncertainty, so the third pad is consistent with the inferred $k$ and $y$.